# When mean-field adsorption with attraction has two stable coverages: a numerical check

```python
"""
Result under test: the mean-field rate equation
    dx/dt = a p (1-x) - nu x exp(-(E0 + w x)/kT)
has two stable coverages over a pressure range exactly when w > 4 kT.
x: coverage, p: pressure, a: adsorption rate per site and pressure,
nu: desorption prefactor, E0: desorption barrier of the empty surface,
w: rise of the barrier from x=0 to x=1, b = w/kT,
P0 = (nu/a) exp(-E0/kT): pressure scale, r = p/P0.
Example: N2 on graphite, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

# ---------- derived formulas ----------
def turning_points(b):
    s = np.sqrt(1 - 4 / b)
    return (1 - s) / 2, (1 + s) / 2


def log_width(b):
    s = np.sqrt(1 - 4 / b)
    return b * s - 4 * np.arctanh(s)


# ---------- count stable states from the sign of the rate ----------
step = 0.002
log_r = np.arange(-8, 0, step)
x_grid = np.linspace(0, 1, 2001)


def count_stable(b):
    gain = np.exp(log_r)[:, None] * (1 - x_grid)
    positive = gain > x_grid * np.exp(-b * x_grid)
    return np.sum(positive[:, :-1] & ~positive[:, 1:], axis=1)


for b_test in (0.0, 2.0, 3.95, 4.0):
    assert np.all(count_stable(b_test) == 1)
scan_rows = []
for b_test in (4.1, 5.0, 7.7):
    number = count_stable(b_test)
    assert number.max() == 2 and number.min() == 1
    scanned = step * np.sum(number == 2)
    # a scan can miss or gain one pressure step at each edge
    assert abs(scanned - log_width(b_test)) < 2 * step
    centre = log_r[number == 2].mean()
    assert abs(centre + b_test / 2) < 2 * step
    scan_rows.append((b_test, scanned, log_width(b_test)))

# width just above threshold, from extrema of the steady-state curve
b_near = 4.01
xf = np.linspace(0.01, 0.99, 200001)
curve = np.log(xf / (1 - xf)) - b_near * xf
direct_width = curve[xf < 0.5].max() - curve[xf > 0.5].min()
cubic_width = 8 / 3 * (1 - 4 / b_near) ** 1.5
assert abs(direct_width / cubic_width - 1) < 0.01

# other reaction orders: adsorption (1-x)^m, desorption x^n
order_thresholds = {}
for m, n in ((1, 1), (1, 2), (2, 2)):
    threshold = (np.sqrt(m) + np.sqrt(n)) ** 2
    for factor, monotone in ((0.99, True), (1.01, False)):
        c = n * np.log(xf) - m * np.log(1 - xf) - factor * threshold * xf
        assert bool(np.all(np.diff(c) > 0)) == monotone
    order_thresholds[(m, n)] = threshold

# ---------- example parameters ----------
k_eV = const.k / const.e
E0, w, nu, T = 0.10, 0.04, 1e12, 60.0      # eV, eV, 1/s, K
sticking = 1.0
mass = 28.0 * const.atomic_mass
lattice_nm = 0.246
site_nm2 = 3 * np.sqrt(3) / 2 * lattice_nm ** 2


def adsorption_constant(temp):
    """Rate per site and per Torr for an empty site."""
    flux = const.torr / np.sqrt(2 * np.pi * mass * const.k * temp)
    return sticking * site_nm2 * 1e-18 * flux


def pressure_scale(temp, barrier=E0):
    des = nu * np.exp(-barrier / (k_eV * temp))
    return des / adsorption_constant(temp)


def rate(x, p, temp):
    des = nu * x * np.exp(-(E0 + w * x) / (k_eV * temp))
    return adsorption_constant(temp) * p * (1 - x) - des


def window(temp):
    """Turning coverages and lower and upper pressure edges in Torr."""
    b = w / (k_eV * temp)
    xs = np.array(turning_points(b))
    ps = pressure_scale(temp) * xs / (1 - xs) * np.exp(-b * xs)
    return xs[0], xs[1], ps[1], ps[0]


def kisliuk_factor(x):
    """Common factor on both rates for a mobile precursor, K = 0.1."""
    return 1 / (1 - x + 0.1 * x)


def evolve(x0, p, temp, duration=None, factor=lambda x: 1.0):
    if duration is None:
        duration = 1000 / (adsorption_constant(temp) * p)
    sol = solve_ivp(lambda t, y: factor(y) * rate(y, p, temp),
                    (0, duration), [x0], method="Radau",
                    rtol=1e-9, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


kT = k_eV * T
b = w / kT
a = adsorption_constant(T)
P0 = pressure_scale(T)
x_minus, x_plus, p_low, p_high = window(T)
p_mid = P0 * np.exp(-b / 2)
roots = [brentq(rate, lo, hi, args=(p_mid, T), xtol=1e-14)
         for lo, hi in ((0, x_minus), (x_minus, x_plus), (x_plus, 1))]
x_dilute, x_middle, x_dense = roots

# the rate equation itself chooses the states and the edges
assert abs(evolve(0.0, p_mid, T) - x_dilute) < 1e-6
assert abs(evolve(1.0, p_mid, T) - x_dense) < 1e-6
assert abs(evolve(x_middle - 0.01, p_mid, T) - x_dilute) < 1e-6
assert abs(evolve(x_middle + 0.01, p_mid, T) - x_dense) < 1e-6
assert evolve(0.0, 0.98 * p_high, T) < x_minus
assert evolve(0.0, 1.02 * p_high, T) > x_plus
assert evolve(1.0, 1.02 * p_low, T) > x_plus
assert evolve(1.0, 0.98 * p_low, T) < x_minus

# above the threshold temperature both starts meet
T_mf = w / (4 * k_eV)
T_warm = 120.0
p_warm = pressure_scale(T_warm) * np.exp(-w / (2 * k_eV * T_warm))
warm_ends = [evolve(x0, p_warm, T_warm) for x0 in (0.0, 1.0)]
assert T_warm > T_mf and abs(warm_ends[0] - warm_ends[1]) < 1e-6

# relaxation rates from measured decay, with and without precursor
relax = []
for xs in (x_dilute, x_dense):
    lam = a * p_mid * (1 / xs - b * (1 - xs))
    for factor in (lambda x: 1.0, kisliuk_factor):
        expected = lam * factor(xs)
        end = evolve(xs + 1e-5, p_mid, T, 1 / expected, factor)
        measured = -np.log((end - xs) / 1e-5) * expected
        assert abs(measured / expected - 1) < 0.01
    relax.append(lam)
for x0, xs in ((0.0, x_dilute), (1.0, x_dense)):
    assert abs(evolve(x0, p_mid, T, factor=kisliuk_factor) - xs) < 1e-6

# ---------- neglected: second layer ----------
E_second = 0.07                            # eV, rough
P0_second = pressure_scale(T, E_second)
p_second = P0_second * np.exp(-b / 2)
x_second = brentq(lambda x: p_high / P0_second * (1 - x)
                  - x * np.exp(-b * x), 0, x_minus, xtol=1e-15)
assert p_second > p_high

# ---------- neglected: Gaussian spread of site energies ----------
spread = 0.005                             # eV, standard deviation
nodes, weights = np.polynomial.hermite_e.hermegauss(80)
weights = weights / weights.sum()
occupied = expit(nodes * spread / kT)
b_spread = 1 / np.sum(weights * occupied * (1 - occupied))
y = np.linspace(-12, 12, 4801)
filling = expit(y[:, None] + nodes * spread / kT) @ weights
assert np.all(np.diff(y - 0.99 * b_spread * filling) > 0)
assert np.any(np.diff(y - 1.01 * b_spread * filling) < 0)

# ---------- neglected: short-range correlations ----------
# Triangular lattice, bond energy w/6; heat-bath updates have the same
# equilibrium as local adsorption and desorption with these rates.
L = 96
ii, jj = np.meshgrid(np.arange(L), np.arange(L), indexing="ij")
shifts = ((1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1))
sublattices = []
for colour in range(3):
    mask = (ii - jj) % 3 == colour
    si, sj = ii[mask], jj[mask]
    neigh = np.array([((si + di) % L) * L + (sj + dj) % L
                      for di, dj in shifts])
    sublattices.append((si * L + sj, neigh))
rng = np.random.default_rng(7)


def lattice_run(start, p, temp, sweeps=2400):
    b_loc = w / (k_eV * temp)
    r = p / pressure_scale(temp)
    prob = r / (r + np.exp(-b_loc * np.arange(7) / 6))
    occ = np.full(L * L, start, dtype=np.int64)
    trace = np.empty(sweeps)
    for t in range(sweeps):
        for sites, neigh in sublattices:
            count = occ[neigh].sum(axis=0)
            occ[sites] = rng.random(sites.size) < prob[count]
        trace[t] = occ.mean()
    return trace


half = 1200
T_between = 90.0
T_lattice = w / (6 * np.log(3) * k_eV)
assert T < T_lattice < T_between < T_mf
u = np.exp(-b / 6)
order = (1 - 16 * u**3 / ((1 + 3 * u) * (1 - u)**3)) ** 0.125
exact_pair = ((1 - order) / 2, (1 + order) / 2)
mc_cold = [lattice_run(s, p_mid, T)[half:].mean() for s in (0, 1)]
for found, exact in zip(mc_cold, exact_pair):
    assert abs(found - exact) < 0.01       # sampling error
p_between = pressure_scale(T_between) * np.exp(
    -w / (2 * k_eV * T_between))
mc_between = [lattice_run(s, p_between, T_between)[half:].mean()
              for s in (0, 1)]
mf_between = [evolve(x0, p_between, T_between) for x0 in (0.0, 1.0)]
assert abs(mc_between[0] - mc_between[1]) < 0.05   # sampling error
assert mf_between[1] - mf_between[0] > 0.3
p_trial = 0.9 * p_high
mf_trial = evolve(0.0, p_trial, T)
trace = lattice_run(0, p_trial, T)
mc_trial = trace[half:].mean()
assert mf_trial < x_minus and mc_trial > 0.9
flip_sweep = int(np.argmax(trace > 0.5)) + 1

# ---------- output ----------
print("SCAN OF THE RATE EQUATION: width of window in ln p")
for row in scan_rows:
    print("w/kT = %.1f: scan %.3f, formula %.4f" % row)
print("w/kT = %.2f: direct %.3e, cubic law %.3e"
      % (b_near, direct_width, cubic_width))
for (m, n), value in order_thresholds.items():
    print("orders ads %d, des %d: threshold w/kT = %.3f" % (m, n, value))
print("EXAMPLE: N2 on graphite, rough parameters")
print("E0 = %.2f eV, w = %.2f eV, nu = %.0e 1/s" % (E0, w, nu))
print("T = %.0f K, kT = %.5f eV, w/kT = %.3f" % (T, kT, b))
print("graphite lattice constant = %.3f nm" % lattice_nm)
print("N2 mass = %.1f u, sticking = %.1f"
      % (mass / const.atomic_mass, sticking))
print("site area = %.4f nm2" % site_nm2)
print("a = %.3e 1/(s Torr)" % a)
print("desorption rate at x=0: %.3e 1/s" % (a * P0))
print("P0 = %.3e Torr" % P0)
print("threshold temperature w/4k = %.1f K" % T_mf)
print("s = %.4f" % np.sqrt(1 - 4 / b))
print("turning coverages = %.4f, %.4f" % (x_minus, x_plus))
print("window = %.3e to %.3e Torr" % (p_low, p_high))
print("window = %.3e to %.3e Pa"
      % (p_low * const.torr, p_high * const.torr))
print("edge ratio = %.3f, ln ratio = %.4f"
      % (p_high / p_low, np.log(p_high / p_low)))
print("p_mid = %.3e Torr" % p_mid)
print("coverages at p_mid = %.4f, %.4f, %.4f" % tuple(roots))
print("relaxation times: dilute %.3f ms, dense %.2f ms"
      % (1e3 / relax[0], 1e3 / relax[1]))
print("TEMPERATURE TABLE: T (K), w/kT, edges (Torr)")
for temp in (60.0, 90.0, 110.0):
    edges = window(temp)
    print("%.0f  %.3f  %.3e  %.3e"
          % (temp, w / (k_eV * temp), edges[2], edges[3]))
print("%.0f  %.3f  one state, x = %.4f at %.3f Torr"
      % (T_warm, w / (k_eV * T_warm), warm_ends[0], p_warm))
print("NEGLECTED EFFECTS")
print("second-layer barrier (rough) = %.2f eV" % E_second)
print("second-layer coverage at upper edge = %.2e" % x_second)
print("second-layer two-state window: midpoint in ln p at %.2e Torr" % p_second)
print("precursor (K=0.1) speeds relaxation: dilute x%.3f, dense x%.2f"
      % (kisliuk_factor(x_dilute), kisliuk_factor(x_dense)))
print("site spread %.3f eV: mean-field threshold w/kT = %.3f" % (spread, b_spread))
print("short-range lattice: threshold w/kT = %.3f, T = %.1f K"
      % (6 * np.log(3), T_lattice))
print("lattice %d x %d, %d sweeps, last %d averaged"
      % (L, L, trace.size, trace.size - half))
print("60 K, p_mid: exact lattice x = %.4f, %.4f" % exact_pair)
print("60 K, p_mid: Monte Carlo x = %.4f, %.4f" % tuple(mc_cold))
print("90 K, p = %.3e Torr: mean field x = %.4f, %.4f"
      % (p_between, *mf_between))
print("90 K, same p: Monte Carlo x = %.3f, %.3f" % tuple(mc_between))
print("60 K, 0.9 of upper edge = %.3e Torr, from empty:" % p_trial)
print("  mean field x = %.4f, Monte Carlo x = %.4f"
      % (mf_trial, mc_trial))
print("  Monte Carlo passes x = 0.5 at sweep %d" % flip_sweep)
print("OK")
```

Output:

```
SCAN OF THE RATE EQUATION: width of window in ln p
w/kT = 4.1: scan 0.010, formula 0.0105
w/kT = 5.0: scan 0.310, formula 0.3112
w/kT = 7.7: scan 1.922, formula 1.9213
w/kT = 4.01: direct 3.331e-04, cubic law 3.321e-04
orders ads 1, des 1: threshold w/kT = 4.000
orders ads 1, des 2: threshold w/kT = 5.828
orders ads 2, des 2: threshold w/kT = 8.000
EXAMPLE: N2 on graphite, rough parameters
E0 = 0.10 eV, w = 0.04 eV, nu = 1e+12 1/s
T = 60 K, kT = 0.00517 eV, w/kT = 7.736
graphite lattice constant = 0.246 nm
N2 mass = 28.0 u, sticking = 1.0
site area = 0.1572 nm2
a = 1.347e+06 1/(s Torr)
desorption rate at x=0: 3.984e+03 1/s
P0 = 2.957e-03 Torr
threshold temperature w/4k = 116.0 K
s = 0.6950
turning coverages = 0.1525, 0.8475
window = 2.335e-05 to 1.635e-04 Torr
window = 3.113e-03 to 2.180e-02 Pa
edge ratio = 7.004, ln ratio = 1.9465
p_mid = 6.179e-05 Torr
coverages at p_mid = 0.0247, 0.5000, 0.9753
relaxation times: dilute 0.364 ms, dense 14.39 ms
TEMPERATURE TABLE: T (K), w/kT, edges (Torr)
60  7.736  2.335e-05  1.635e-04
90  5.158  1.430e-01  2.100e-01
110  4.220  3.139e+00  3.247e+00
120  3.868  one state, x = 0.5000 at 9.577 Torr
NEGLECTED EFFECTS
second-layer barrier (rough) = 0.07 eV
second-layer coverage at upper edge = 1.67e-04
second-layer two-state window: midpoint in ln p at 2.05e-02 Torr
precursor (K=0.1) speeds relaxation: dilute x1.023, dense x8.18
site spread 0.005 eV: mean-field threshold w/kT = 4.792
short-range lattice: threshold w/kT = 6.592, T = 70.4 K
lattice 96 x 96, 2400 sweeps, last 1200 averaged
60 K, p_mid: exact lattice x = 0.0394, 0.9606
60 K, p_mid: Monte Carlo x = 0.0390, 0.9605
90 K, p = 1.733e-01 Torr: mean field x = 0.1280, 0.8720
90 K, same p: Monte Carlo x = 0.505, 0.499
60 K, 0.9 of upper edge = 1.472e-04 Torr, from empty:
  mean field x = 0.0922, Monte Carlo x = 0.9898
  Monte Carlo passes x = 0.5 at sweep 5
OK
```
